\section*{Memory functions, Ziman's estimate and a pinned $\phi^4$ chain}

The heat current in a crystal decays slowly when anharmonicity is weak. The problems below turn that slow decay into a conductivity, show which estimate bounds it from below, and evaluate the bound for a chain of pinned atoms. All dynamics is classical. Angle brackets denote the canonical average at temperature $T$, and $J$ is the total heat current along one direction, with zero mean. The Green--Kubo formula reads
\begin{equation}
\kappa=\frac{1}{Vk_BT^2}\int_0^\infty\langle J(t)J(0)\rangle\,dt ,\label{gk}
\end{equation}
where the system is made infinite before the time integral is extended to infinity.

\subsection*{Problem 1: From the current to its force}
Let $L$ generate the motion, $\dot A=LA$, and let $Q$ remove the part of a variable parallel to $J$: $QA=A-J\langle AJ\rangle/\langle J^2\rangle$. Express $\kappa$ through the correlation of $\dot J$.

\textbf{Solution.} The canonical average is stationary, so $\langle (LA)B\rangle=-\langle A\,LB\rangle$ and $\langle J\dot J\rangle=0$. For $z>0$ define $\hat C(z)=\int_0^\infty e^{-zt}\langle J(t)J\rangle dt=\langle J\psi\rangle$, where $(z-L)\psi=J$. Split $\psi=\alpha J+\chi$ with $\langle\chi J\rangle=0$, so that $\alpha=\hat C(z)/\langle J^2\rangle$. The parts of the equation parallel and orthogonal to $J$ are
\begin{equation}
z\alpha+\frac{\langle\dot J\chi\rangle}{\langle J^2\rangle}=1,\qquad (z-QLQ)\chi=\alpha\dot J .
\end{equation}
Solve the second for $\chi$, insert it in the first, and let $z\to0$. If the limits exist,
\begin{equation}
\kappa=\frac{\langle J^2\rangle^2}{Vk_BT^2\,\mathcal M},\qquad
\mathcal M=\int_0^\infty\langle\dot J\,e^{QLQt}\dot J\rangle\,dt .\label{mori}
\end{equation}
This is an identity. The difficulty has moved into the projected evolution $e^{QLQt}$.

\subsection*{Problem 2: Current and force in the chain}
Take $N$ atoms on a ring, with atomic mass, lattice spacing, spring constant and $k_B$ equal to 1. Then $V=N$, and
\begin{equation}
H=\sum_j\Big[\tfrac12p_j^2+\tfrac12\mu q_j^2+\tfrac12(q_{j+1}-q_j)^2+\tfrac14\lambda q_j^4\Big].
\end{equation}
Find $J$, $\dot J$, and the harmonic value of $\langle J^2\rangle$.

\textbf{Solution.} Share each spring energy equally between its two atoms. The energy balance of atom $j$ then gives the current $-\frac12(p_j+p_{j+1})(q_{j+1}-q_j)$ from $j$ to $j+1$. The sum over bonds is the case $m=1$ of
\begin{equation}
J_m=-\tfrac12\sum_jp_j(q_{j+m}-q_{j-m}).\label{jm}
\end{equation}
In $\dot J_m$ the kinetic terms and all harmonic forces cancel in the sum over the ring. The quartic force remains:
\begin{equation}
\dot J_m=\tfrac12\lambda\sum_jq_j^3(q_{j+m}-q_{j-m}).\label{force}
\end{equation}

With $q_k=N^{-1/2}\sum_jq_je^{-ikj}$, likewise for $p_k$, and $a_k=(\omega_kq_k+ip_k)/\sqrt{2\omega_k}$, the harmonic modes have
\begin{equation}
\omega_k^2=b-2\cos k,\quad b=\mu+2,\qquad J_m=\sum_k\sin(mk)\,|a_k|^2 .
\end{equation}
The group velocity is $v_k=\sin k/\omega_k$, so $J=\sum_k\omega_kv_k|a_k|^2$. With the phonon number $n_k=|a_k|^2/\hbar$ this is $\sum_k\hbar\omega_kv_kn_k$: the current weights each phonon with $\hbar\omega v$.

In the harmonic ensemble the $|a_k|^2$ are independent with variance $T^2/\omega_k^2$. Define $r=\frac12\big(b-\sqrt{b^2-4}\big)$, so that $b=r+1/r$ and $0<r<1$ for $\mu>0$. Then
\begin{equation}
\langle J_1J_m\rangle=NT^2\int_0^{2\pi}\frac{dk}{2\pi}\frac{\sin k\,\sin mk}{b-2\cos k}=\tfrac12NT^2r^m .\label{static}
\end{equation}

\subsection*{Problem 3: The memory integral at lowest order}
Evaluate $\mathcal M$ with the harmonic average and harmonic motion, and compare the result with Ziman's estimate.

\textbf{Solution.} The force already carries one factor $\lambda$, so $\mathcal M$ starts at order $\lambda^2$ when everything else is harmonic. The harmonic generator $L_0$ gives $L_0J=0$, hence the projection leaves the harmonic motion of $\dot J$ unchanged.

In Fourier space,
\begin{equation}
\dot J_m=\frac{i\lambda}{4N}\sum_{k_1+k_2+k_3+k_4=0}\Big(\sum_{i=1}^4\sin mk_i\Big)q_{k_1}q_{k_2}q_{k_3}q_{k_4},
\end{equation}
with wave numbers added modulo $2\pi$. Apply Wick's theorem with $\langle q_k(t)q_k^*(0)\rangle=T\cos(\omega_kt)/\omega_k^2$. Pairings within one force drop out, because $\sum_jq_j(q_{j+m}-q_{j-m})=0$ and $\langle q_j(q_{j+m}-q_{j-m})\rangle=0$. The $4!$ pairings between the two forces remain.

The product of four cosines is one eighth of a sum of eight cosines. Three of them contain two frequencies of each sign, and $\int_0^\infty\cos(\Omega t)\,dt=\pi\delta(\Omega)$. Processes in which one phonon becomes three need $\omega_{\max}\ge3\omega_{\min}$. They are absent for $\mu>1/2$, which is assumed from here on. After reversing the signs of $k_3$ and $k_4$,
\begin{equation}
M_{mn}=\int_0^\infty\langle\dot J_m(t)\dot J_n(0)\rangle_0\,dt=\frac{9\pi}{16}N\lambda^2T^4A_{mn},\label{M}
\end{equation}
\begin{equation}
A_{mn}=\int\frac{d^3k}{(2\pi)^3}\,\frac{\Delta_m\Delta_n\,\delta(\omega_1+\omega_2-\omega_3-\omega_4)}{\omega_1^2\omega_2^2\omega_3^2\omega_4^2},\label{A}
\end{equation}
where $k_4=k_1+k_2-k_3$ and $\Delta_m=\sin mk_1+\sin mk_2-\sin mk_3-\sin mk_4$.

This is the quadratic form of the phonon collision operator, with $\Delta_m$ the change of a trial function in a collision. Ziman's quotient is the squared overlap of trial function and current, divided by this form. For $m=1$ the trial function is $\omega v$, or $\hbar\omega v$ per phonon, and
\begin{equation}
\kappa_1=\frac{\langle J^2\rangle^2}{NT^2M_{11}}=\frac{4r^2}{9\pi\lambda^2T^2A_{11}} .\label{k1}
\end{equation}

\subsection*{Problem 4: What the harmonic kernel misses}
Equation \eqref{mori} is an identity, yet \eqref{k1} is an estimate. Locate the difference with two normalized, uncorrelated slow variables, the first proportional to $J$, whose correlation matrix is $e^{-\epsilon Wt}$. Here $\epsilon\propto\lambda^2$, and $W$ is symmetric and positive definite.

\textbf{Solution.} Write $C_{11}$ and $C_{21}$ for the first column of the correlation matrix, with $C_{11}(0)=1$ and $C_{21}(0)=0$. Eliminating $C_{21}$ gives
\begin{equation}
\dot C_{11}=-\epsilon W_{11}C_{11}+\epsilon^2W_{12}^2\int_0^te^{-\epsilon W_{22}(t-s)}C_{11}(s)\,ds .
\end{equation}
The memory kernel has a prompt part of area $\epsilon W_{11}$ and a negative tail. The height of the tail is of order $\epsilon^2$, but its duration is of order $1/\epsilon$, so its area has the same order as the prompt part. Integration over all times yields
\begin{equation}
\int_0^\infty C_{11}\,dt=\frac{1}{\epsilon\,(W_{11}-W_{12}^2/W_{22})}\ \ge\ \frac1{\epsilon W_{11}} .
\end{equation}
Taking $\lambda\to0$ at fixed time keeps the prompt part and loses the tail. That is the step made in Problem 3. Ziman's estimate therefore comes from the harmonic kernel, while the full kernel also contains the slow return of correlation through other variables. In this model the loss of the tail can lower the conductivity but cannot raise it.

\subsection*{Problem 5: More slow variables, a higher bound}
Treat $J_1,\dots,J_n$ together. Assume the kinetic limit, $\lambda\to0$ at fixed $\lambda^2t$, in which the set of slow variables kept relaxes linearly with the matrix $M$ of \eqref{M}. Show that enlarging the set cannot lower the conductivity.

\textbf{Solution.} Let $G(t)$ be the correlation matrix of the set. The matrix version of Problem 1, with the harmonic kernel, is $\dot G=-MG(0)^{-1}G$. For positive definite $M$ its time integral is $G(0)M^{-1}G(0)$. With the vector $g_m=\langle J_1J_m\rangle$, the conductivity is
\begin{equation}
\kappa_n=\frac{g^{\mathsf T}M^{-1}g}{NT^2}=\max_\varphi\frac{(\varphi\cdot g)^2}{NT^2\,\varphi^{\mathsf T}M\varphi} .\label{var}
\end{equation}
The maximum follows from the Cauchy--Schwarz inequality applied to $M^{1/2}\varphi$ and $M^{-1/2}g$. The vector $\varphi$ describes the trial function $\sum_m\varphi_m\sin mk$. A larger set contains all trial functions of the smaller one, so
\begin{equation}
\kappa_1\le\kappa_2\le\kappa_3\le\dots
\end{equation}
Each member is a lower bound on the kinetic conductivity of any larger set. With \eqref{static} and \eqref{M},
\begin{equation}
\kappa_n=\frac{4}{9\pi\lambda^2T^2}\,\rho^{\mathsf T}A^{-1}\rho,\qquad \rho_m=r^m .\label{kn}
\end{equation}

\subsection*{Problem 6: Which collisions resist the heat flow?}
Solve the energy condition in \eqref{A} and reduce $A_{mn}$ to a double integral.

\textbf{Solution.} Write $k_{1,2}=\theta\pm x$ and $k_{3,4}=\theta\pm y$, with $c=\cos\theta$, $X=\cos x$ and $Y=\cos y$. The product $R_X=\omega_1\omega_2$ and the pair energy $E=\omega_1+\omega_2$ obey
\begin{equation}
R_X^2=b^2-4bcX+4(c^2+X^2-1),\qquad E^2=2b-4cX+2R_X .
\end{equation}
Equal pair energies require $R_Y-R_X=2c(Y-X)$. One solution is $Y=X$, where the phonons keep or exchange their wave numbers and $\Delta_m=0$. For $Y\ne X$, divide the difference of the squares $R_Y^2-R_X^2$ by $R_Y-R_X$. This gives $R_Y+R_X$, and then
\begin{equation}
Y=\frac{c(b+R_X)-(1+c^2)X}{1-c^2},\qquad
\frac{dE}{dX}=\frac{2(1-c^2)(X-Y)}{R_XE} .\label{Y}
\end{equation}
The case $c=0$ follows by continuity.

By symmetry take $c\ge0$. The derivative vanishes where $X=Y$, which occurs at $X=c/r$. For $c<r$ this is a minimum of the pair energy. Every $X$ between $c/r$ and 1 then has a partner $Y$ below $c/r$, since the energy at $X=-1$ is not below that at $X=1$. For $c>r$ the pair energy is monotonic and no such partner exists.

The sine sums become $\Delta_m=2\sin\theta\,(X-Y)f_m$ with
\begin{equation}
f_1=1,\quad f_2=4c(X+Y),\quad f_3=(4c^2-1)\big[4(X^2+XY+Y^2)-3\big].
\end{equation}
The change of variables gives $d^3k=2\,d\theta\,dx\,dy$. Reflections of $x$, $y$ and $c$ contribute a factor 8, and the exchange of $X$ and $Y$ a factor 2. Removing the delta function with \eqref{Y} leaves
\begin{equation}
A_{mn}=\frac{8}{\pi^3}\int_0^r\frac{dc}{\sqrt{1-c^2}}\int_0^{\arccos(c/r)}dx\,\frac{f_mf_n\,(X-Y)\,E}{R_X^2R_Y\sqrt{1-Y^2}} .\label{Afin}
\end{equation}
The substitutions $c=r(1-w^2)\sin^2u$ and $\cos x=1-w^2\sin^2u$ map the domain to the rectangle $0<u<\pi/2$, $0<w<1$, with $dc\,dx=4r\sin^2u\,\cos u\,du\,dw/\sqrt{1+X}$.

\subsection*{Problem 7: The conductivity of the pinned chain}
Evaluate the first three bounds for a model chain with assumed pinning $\mu=$ 1, assumed quartic strength $\lambda=$ 0.5 and assumed temperature $T=$ 0.1, all in the units of Problem 2.

\textbf{Solution.} First check the premises. The pinning exceeds $1/2$, so one phonon cannot become three. The harmonic mean square displacement is $\langle q^2\rangle=T/(1/r-r)$. The mean quartic energy per atom, $\frac34\lambda\langle q^2\rangle^2$, is 0.00750 of $T$.

Next, $r=$ 0.382, and \eqref{Afin} gives $A_{11}=$ 0.0186, $A_{12}=$ 0.00802 and $A_{22}=$ 0.00952. The elements with index 3 follow from the same integral. Insert the matrix in \eqref{kn}:

\begin{center}
\begin{tabular}{lll}
Slow variables & Trial functions & Lower bound\\ \hline
$J_1$ & $\sin k$ & $\kappa_1=$ 442.76\\
$J_1,J_2$ & $\sin k,\ \sin 2k$ & $\kappa_2=$ 445.94\\
$J_1,J_2,J_3$ & $\sin k,\ \sin 2k,\ \sin 3k$ & $\kappa_3=$ 447.82
\end{tabular}
\end{center}

The first row is Ziman's estimate with trial function $\hbar\omega v$. The two added variables raise it by 1.14 percent. Each row bounds the kinetic conductivity of every larger set, under the premise of Problem 5.

The first bound also defines a relaxation time of the current, $\tau=\langle J^2\rangle/M_{11}=2\kappa_1/r=$ 2320. It is longer than the period $2\pi/\sqrt\mu=$ 6.28 of the slowest mode, as a slow variable requires.

Temperature and quartic strength enter \eqref{kn} through the product $\lambda T$. Doubling the temperature at fixed $\mu$ and $\lambda$ therefore divides every bound in the table by four.